# The Dirac-Coulomb problem as a Coulomb equation with noninteger angular momentum, part 2

An electron of mass $m$ and energy $E$ is bound to a fixed point nucleus with potential $-a/r$, $a = Z\alpha$, in units $\hbar = c = 1$. The Dirac equation is $\Pi\psi = m\psi$, with $\Pi = \beta(E + a/r - \boldsymbol\alpha\cdot\mathbf p)$. Its solutions also solve the squared equation $\Pi^2\varphi = m^2\varphi$. Conversely, $\psi = (\Pi+m)\varphi$ satisfies the Dirac equation but may vanish. It remains to find which combinations solve the Dirac equation itself.

The matrices $\alpha_i$ and $\beta$ anticommute and have unit squares; $\boldsymbol\Sigma$ has diagonal blocks $\boldsymbol\sigma$. A subscript $r$ denotes the component along $\hat{\mathbf r}$, and $\mathbf L = \mathbf r\times\mathbf p$. The operator $K = \beta(\boldsymbol\Sigma\cdot\mathbf L+1)$ commutes with $\beta$ and $\alpha_r$. Its value is $k = l+1$ for $j = l+\tfrac12$ and $k = -l$ for $j = l-\tfrac12$, where $l$ belongs to the upper half, so $|k| = j+\tfrac12$. For $a < |k|$, $\gamma = \sqrt{k^2-a^2}$ is positive.

A pair $(u,v)$ stands for the spinor with upper half $u\,\Omega$ and lower half $iv\,\sigma_r\Omega$, where $\Omega$ is the spin-angle function; $\alpha_r$ sends it to $(iv,-iu)$. The operator $\Lambda = -\beta K - ia\alpha_r$ has eigenvectors $\chi_- = (k+\gamma,a)$ and $\chi_+ = (a,k+\gamma)$, with eigenvalues $\lambda = -\gamma$ and $+\gamma$.

The squared equation has solutions $\chi_\pm F/r$, where

$$ F'' + \Big[ -\frac{\lambda(\lambda+1)}{r^2} + \frac{2aE}{r} - (m^2 - E^2) \Big] F = 0 . \tag{11} $$

Here $\ell = \gamma-1$ for $\chi_-$ and $\ell = \gamma$ for $\chi_+$. Dividing (11) by $-2E$ gives the Schrödinger form of section 7. Section 8 adopts the behaviour $r^{\ell+1}$ at the origin: $F = r^{\ell+1}e^{-qr}M(A,2\ell+2,2qr)$, with $M$ the Kummer series, $q = \sqrt{m^2-E^2}$ and $A = \ell+1-aE/q$. Bound states require the series to end, so $q = aE/N$ and

$$ E = \frac{m}{\sqrt{1 + a^2/N^2}} , \tag{12} $$

with $N = n_r+\gamma$. For given $k$ and $j_z$, $n_r = 0$ has one solution, along $\chi_-$, and each $n_r \ge 1$ has two.

Without the spin term, the s-wave coefficient of $1/r^2$ would be $-a^2$, or $-0.358$ for lead; below $-\tfrac14$ the exponents at the origin are complex (section 1).

## 10. The first-order operator contains $\Lambda$

Insert $\sigma_r^2 = 1$ in front of $\boldsymbol\sigma \cdot \mathbf p$ and multiply out one pair of factors:

$$ \boldsymbol\sigma \cdot \mathbf p = \sigma_r \big[ \hat{\mathbf r} \cdot \mathbf p + i\boldsymbol\sigma \cdot (\hat{\mathbf r} \times \mathbf p) \big] = -i\sigma_r \Big( \frac{\partial}{\partial r} - \frac{\boldsymbol\sigma \cdot \mathbf L}{r} \Big) . $$

For four components, $\boldsymbol\Sigma \cdot \mathbf L = \beta K - 1$, so

$$ \boldsymbol\alpha \cdot \mathbf p = -i\alpha_r \Big( \frac{\partial}{\partial r} + \frac1r - \frac{\beta K}{r} \Big) . $$

Every factor here commutes with $K$, which confirms that $k$ is a good quantum number of the Dirac equation and not merely of its square.

Now form $\beta\Pi = E + a/r - \boldsymbol\alpha \cdot \mathbf p$ and take out a factor $i\alpha_r$ on the left. Since $(i\alpha_r)(-i\alpha_r) = 1$, the scalar $E + a/r$ becomes $-i\alpha_r(E + a/r)$ inside the bracket:

$$ \beta\Pi = i\alpha_r \Big[ \frac{\partial}{\partial r} + \frac1r + \frac{-\beta K - i a \alpha_r}{r} - iE\alpha_r \Big] = i\alpha_r \Big[ \frac{\partial}{\partial r} + \frac1r + \frac{\Lambda}{r} - iE\alpha_r \Big] . \tag{13} $$

The operator found by squaring is thus already present in the first-order equation. It controls the behaviour at the nucleus. For small $r$, and with a factor $1/r$ split off from the spinor, the Dirac equation reduces to $f' = -\Lambda f/r$, whose solutions are $r^{\gamma}\chi_-$ and $r^{-\gamma}\chi_+$.

## 11. Action on a solution of the squared equation

Take $\varphi = \chi_- F/r$, with $F$ a solution for $\ell = \gamma - 1$. The term $1/r$ in (13) cancels the derivative of the prefactor $1/r$, and $\Lambda$ gives $-\gamma$. Since $i\alpha_r(-iE\alpha_r) = E$,

$$ r\beta\Pi\varphi = i\alpha_r\chi_- \Big( F' - \frac\gamma r F \Big) + E F \chi_- . $$

Multiply by $\beta$:

$$ r\Pi\varphi = i\beta\alpha_r\chi_- \Big( F' - \frac\gamma r F \Big) + E F \beta\chi_- . \tag{14} $$

To express $\beta\chi_-$, use the definition of $\Lambda$ in the form $\beta K = -\Lambda - i a \alpha_r$. On $\chi_-$ it reads $k\beta\chi_- = \gamma\chi_- - i a \alpha_r\chi_-$. Multiplication by $\beta$ turns this into $k\chi_- = \gamma\beta\chi_- - i a \beta\alpha_r\chi_-$, so

$$ \beta\chi_- = \frac k\gamma \chi_- + \frac a\gamma \, i\beta\alpha_r\chi_- . $$

The vector $i\beta\alpha_r\chi_-$ follows from the rule for $\alpha_r$. The pair $(u,v)$ goes to $(iv, -iu)$, then under $\beta$ to $(iv, iu)$, and after multiplication by $i$ to $(-v, -u)$. For $\chi_-$ this is $-(a, k+\gamma) = -\chi_+$. Equation (14) becomes

$$ \Pi\varphi = \frac{Ek}{\gamma}\varphi - \chi_+ \frac G r , \qquad G = \Big( \frac{d}{dr} - \frac\gamma r + \frac{aE}{\gamma} \Big) F . \tag{15} $$

The operator producing $G$ is a ladder operator. Let $W = \gamma/r - aE/\gamma$, so that $G = (d/dr - W)F$. Then

$$ \Big( \frac{d}{dr} + W \Big)\Big( \frac{d}{dr} - W \Big) = \frac{d^2}{dr^2} - W' - W^2 = \frac{d^2}{dr^2} - \frac{\gamma(\gamma-1)}{r^2} + \frac{2aE}{r} - \frac{a^2E^2}{\gamma^2} , $$

since $W' = -\gamma/r^2$ and $W^2 = \gamma^2/r^2 - 2aE/r + a^2E^2/\gamma^2$. In the opposite order $W'$ changes sign, and $\gamma(\gamma-1)$ is replaced by $\gamma(\gamma+1)$. By (11), $F$ satisfies

$$ \Big( \frac{d}{dr} + W \Big)\Big( \frac{d}{dr} - W \Big) F = \Big( q^2 - \frac{a^2E^2}{\gamma^2} \Big) F . $$

Acting on both sides with $d/dr - W$ shows that $G$ obeys the equation with $\ell = \gamma$ at the same energy. The Dirac operator therefore connects the two Coulomb problems, and its coupling term raises $\ell$ by one.

## 12. Which levels survive

**The case $n_r = 0$.** Here $F = r^\gamma e^{-qr}$ and $q = aE/\gamma$. Then $F' = (\gamma/r - q)F$, and (15) gives $G = 0$. The energy (12) simplifies through $\gamma^2 + a^2 = k^2$:

$$ E = \frac{m}{\sqrt{1 + a^2/\gamma^2}} = \frac{m\gamma}{|k|} . $$

Equation (15) reduces to

$$ \Pi\varphi = \frac{m k}{|k|}\varphi . $$

For $k > 0$, $\varphi$ is itself a Dirac solution. For $k < 0$ it satisfies $\Pi\varphi = -m\varphi$, the equation with the sign of the mass reversed, and $(\Pi + m)\varphi = 0$. Any Dirac solution with this $k$ and $E$ would have to be a multiple of $\varphi$, since the squared equation has no other regular bound solution there. So no level with $n_r = 0$ exists for $k < 0$. This is why there is a 1s$_{1/2}$ state but no 1p$_{1/2}$ state.

**The case $n_r \ge 1$.** The function $G$ cannot vanish. If it did, $F$ would be proportional to $r^\gamma e^{-aEr/\gamma}$, with decay constant $aE/\gamma$ instead of $aE/N$. By (15), $(\Pi + m)\varphi$ then has a nonzero part along $\chi_+$, so it is a genuine Dirac solution for either sign of $k$. There is no second one for the same $k$ and $j_z$. The squared equation has two solutions here, and if both were Dirac solutions, then $\Pi\varphi = m\varphi$ would hold and $G$ would be zero.

The bound spectrum is (12) with

$$ N = n_r + \sqrt{k^2 - a^2} , \qquad n_r = 0, 1, 2, \dots \ (k > 0) , \quad n_r = 1, 2, \dots \ (k < 0) . \tag{16} $$

The energy depends on $|k| = j + \tfrac12$ but not on the sign of $k$. States with equal $j$ and equal $n_r \ge 1$ but different $l$, such as 2s$_{1/2}$ and 2p$_{1/2}$, are degenerate in this model.

## 13. Wave functions

Normalize $F$ so that it begins with $r^\gamma$:

$$ F = r^\gamma e^{-qr} M(-n_r, 2\gamma, 2qr) = r^\gamma (1 + c_1 r + c_2 r^2 + \dots) . $$

Inserting the power series in (11) for $\lambda = -\gamma$ and comparing the two lowest nontrivial orders gives

$$ 2\gamma c_1 + 2aE = 0 , \qquad (4\gamma + 2)c_2 + 2aE c_1 - q^2 = 0 . $$

Hence $c_1 = -aE/\gamma$ and $(4\gamma+2)c_2 = q^2 + 2a^2E^2/\gamma$. In $G$ the coefficient of $r^{\gamma-1}$ is $\gamma - \gamma = 0$, and that of $r^\gamma$ is $c_1 + aE/\gamma = 0$. The first one that remains belongs to $r^{\gamma+1}$:

$$ g = 2c_2 + \frac{aE}{\gamma}c_1 = \frac{q^2 + 2a^2E^2/\gamma}{2\gamma+1} - \frac{a^2E^2}{\gamma^2} = \frac{q^2 - a^2E^2/\gamma^2}{2\gamma+1} . $$

With $q = aE/N$,

$$ g = -\frac{a^2E^2}{2\gamma+1}\Big( \frac{1}{\gamma^2} - \frac{1}{N^2} \Big) . $$

So $G$ is the regular solution for $\ell = \gamma$, with one node index less: $G = g\,r^{\gamma+1}e^{-qr}M(1-n_r, 2\gamma+2, 2qr)$ for $n_r \ge 1$. Writing the Dirac spinor $\psi = (\Pi + m)\varphi$ with radial functions $P/r$ and $Q/r$ in place of $u$ and $v$,

$$ P = \Big( m + \frac{Ek}{\gamma} \Big)(k+\gamma)F - aG , \qquad Q = \Big( m + \frac{Ek}{\gamma} \Big)aF - (k+\gamma)G . \tag{17} $$

For $n_r = 0$ and $k > 0$ the same formulas hold with $G = 0$. The overall normalization is left free.

## 14. The boundary condition at the nucleus

For $\lambda = -\gamma$, equation (11) also has a solution that starts as $r^{1-\gamma}$. When $\gamma < 1$ it vanishes at the origin and is square integrable, so the squared equation alone gives no reason to reject it. The first-order operator does. By (15) it generates

$$ G \simeq \Big( \frac{d}{dr} - \frac\gamma r \Big) r^{1-\gamma} = (1 - 2\gamma)r^{-\gamma} , $$

which is the singular Dirac behaviour found below (13). At $\gamma = \tfrac12$ the two exponents coincide and the prefactor vanishes; the second solution is then $r^{1/2}\ln r$, and it gives $G \simeq r^{-1/2}$, the same behaviour. The integral of $r^{-2\gamma}$ diverges at the origin for $\gamma \ge \tfrac12$, so this behaviour is not allowed in a Dirac state. What is left is $r^\gamma$ times a power series, whose parts along $\chi_-$ and $\chi_+$ start as $r^\gamma$ and $r^{\gamma+1}$. These are the behaviours $r^{\ell+1}$ adopted in section 8.

For $\gamma < \tfrac12$ both Dirac behaviours are square integrable, and choosing $r^\gamma$ is an additional assumption about the point charge. For $|k| = 1$ this happens when $a > \sqrt3/2$, that is for $Z > 118.7$, from $Z = 119$ on. At $a = |k|$, $\gamma$ reaches zero. Beyond that it is imaginary, the solutions oscillate toward the origin, and the point-nucleus problem needs further physical input, such as a nucleus of finite size.

## 15. Weak-field limit

Let $n = n_r + |k|$. For small $a$, $\gamma \simeq |k| - a^2/2|k|$, so $N \simeq n - a^2/2|k|$ and $1/N^2 \simeq 1/n^2 + a^2/(|k|n^3)$. Expanding (12) as $m(1 - a^2/2N^2 + 3a^4/8N^4)$ yields, through order $a^4$,

$$ E \simeq m \Big[ 1 - \frac{a^2}{2n^2} - \frac{a^4}{2n^3}\Big( \frac{1}{|k|} - \frac{3}{4n} \Big) \Big] . $$

The second term is the nonrelativistic binding energy and the third is the fine structure. In this language the part with $1/|k|$ comes from the small deviation of $\ell$ from an integer. The part with $3/4n$ comes from the energy dependence of the Coulomb equation in section 7, where $E$ stands in place of the mass and $(E^2 - m^2)/2E$ in place of $E - m$.

## 16. Hydrogen-like lead

The example is one electron bound to a lead nucleus treated as a fixed point charge. Nuclear size, recoil and radiative corrections are left out, so the energies below belong to this model. Nuclear size alone, for a uniformly charged sphere of rms radius 5.50 fm, lowers the binding by about 67 eV for 1s$_{1/2}$, 12 eV for 2s$_{1/2}$ and 1 eV for 2p$_{1/2}$. This changes the last digit of the 1s and 2s entries in the table and lifts the degeneracy of 2s$_{1/2}$ and 2p$_{1/2}$. With $Z = 82$, $a = 0.5984$ and $a^2 = 0.3581$. The electron rest energy is 511.0 keV.

For $|k| = 1$, $\gamma = \sqrt{1 - 0.3581} = 0.8012$. For $|k| = 2$, $\gamma = \sqrt{4 - 0.3581} = 1.9084$. The ground state has $\ell = \gamma - 1 = -0.1988$, and its centrifugal coefficient is

$$ \ell(\ell+1) = 0.8012 \times (-0.1988) = -0.1593 . $$

This is an attraction, but it is weaker than the limit $-\tfrac14$ that the spinless coefficient $-0.358$ of section 1 had crossed. In fact $\gamma(\gamma-1) = (\gamma-\tfrac12)^2 - \tfrac14$ never falls below $-\tfrac14$ for real $\gamma$.

The energies, in units of the rest energy, are

$$ E(1\mathrm s_{1/2}) = \gamma = 0.8012 , $$

$$ E(2\mathrm s_{1/2}) = E(2\mathrm p_{1/2}) = \frac{1}{\sqrt{1 + 0.3581/1.8012^2}} = 0.9490 , $$

$$ E(2\mathrm p_{3/2}) = \frac{1.9084}{2} = 0.9542 . $$

The binding energy is $(1 - E) \times 511.0$ keV. The nonrelativistic value is $a^2/2n^2$ times the rest energy.

| State | Binding (keV) | Nonrelativistic (keV) |
|---|---|---|
| 1s$_{1/2}$ | 101.6 | 91.5 |
| 2s$_{1/2}$, 2p$_{1/2}$ | 26.1 | 22.9 |
| 2p$_{3/2}$ | 23.4 | 22.9 |

Relative to the nonrelativistic value, the 1s binding is 11% larger. The 2p splitting is 2.7 keV. The formula of section 15 gives $a^4/32 = 0.0040$ rest energies, or 2.0 keV, about a quarter too small. At this charge the leading order is a rough guide only.

In the ground state $P$ and $Q$ have the same shape, with $Q/P = a/(1+\gamma) = 0.332$. The lower half carries the fraction $a^2/[(1+\gamma)^2 + a^2] = (1-\gamma)/2 = 0.099$ of the probability.

For the degenerate pair with $n_r = 1$, set $m = 1$ and measure $r$ in units of $\hbar/mc$. Then $q = 0.3153$, $g = -0.1548$, $F = r^\gamma e^{-qr}(1 - qr/\gamma)$ and $G = g\,r^{\gamma+1}e^{-qr}$. The factor $1 + Ek/\gamma$ is $2.184$ for 2s$_{1/2}$ and $-0.184$ for 2p$_{1/2}$. Equation (17) gives for the upper functions

$$ P_{2\mathrm s} = r^\gamma e^{-qr}(3.93 - 1.46\,r) , \qquad P_{2\mathrm p} = r^\gamma e^{-qr}(0.037 + 0.078\,r) . $$

The 2s function has a node at $r = 2.7$, and the 2p$_{1/2}$ function has none for $r > 0$, as in the nonrelativistic atom. Close to the nucleus, however, the 2p$_{1/2}$ state has $Q/P = a/(\gamma-1) = -3.0$. Its nominally small component, which has s-wave angular dependence, is the larger one there.

Finally, the rejected solution $r^{1-\gamma}$ would correspond to $\ell = -\gamma$ and $N = 1 - \gamma = 0.1988$. Equation (12) would then place a level at $E = 0.315$ rest energies, far below the true ground state at 0.801. Its value coincides with $q$ of the $n_r = 1$ pair, because both equal $\sqrt{(1-\gamma)/2}$ when $m = 1$. This level appears when the series built on $r^{1-\gamma}$ is made to terminate. The squared equation alone is weaker still. For $\gamma < 1$ both $r^\gamma$ and $r^{1-\gamma}$ vanish at the origin and are square integrable, so the solution of (11) that decays at large $r$ meets both conditions at every energy between $-m$ and $m$. The first-order equation removes $r^{1-\gamma}$, and with it this false level, and leaves the discrete spectrum (16).
